# Appendix: Phonon-drag thermopower of a lightly doped semiconductor

**Conventions.** The elementary charge is $e>0$, electrons carry $-e$, and $k$ is Boltzmann's constant. The Peltier coefficient $\Pi$ is the heat flux density divided by the electric current density $j$ in an isothermal crystal. The thermopower follows from the Kelvin relation $S=\Pi/T$ at zero magnetic field. $S_g$ denotes the part of $S$ that stems from heat carried by phonons.

**Model.** Electrons of density $n$ are nondegenerate and occupy one parabolic, isotropic band of mass $m$. They couple through a deformation potential $\Xi$ to one isotropic longitudinal branch $\omega=vq$ in a crystal of mass density $\rho$. In a field they follow a Maxwell distribution displaced by a drift velocity $\mathbf u$, and all results are linear in $u$. A phonon mode $\mathbf q$ relaxes to equilibrium at rest with a time $\tau_q$ through processes that do not involve electrons. Momentum that has left the mode in this way carries no further heat flux.

## Problem 1. The Peltier heat of dragged phonons

A field $\mathbf E$ drives a current. A fraction $\beta$ of the momentum that the electrons gain from the field passes to phonons, and the rest passes to impurities. Find $S_g$, neglecting the momentum that phonons return to electrons.

**Solution.** Let $1/\tau_{ep}$ and $1/\tau_i$ be the rates of momentum loss to phonons and to impurities. The steady state requires

$$-neE=nmu\left(\frac1{\tau_{ep}}+\frac1{\tau_i}\right)\equiv\frac{nmu}{\tau_e}.$$

Hence the mobility is $\mu=e\tau_e/m$, and $\beta=\tau_e/\tau_{ep}$.

Phonons receive momentum at the rate $nmu/\tau_{ep}$ per volume. Each mode keeps its share for a time $\tau_q$, so the phonon momentum density is

$$P=\frac{nmu}{\tau_{ep}}\langle\tau\rangle ,$$

where $\langle\tau\rangle$ is the mean of $\tau_q$, weighted with the momentum received by each mode.

A phonon at angle $\theta$ to the drift has momentum component $\hbar q\cos\theta$. It contributes $\hbar vq\cdot v\cos\theta$ to the energy flux, which is $v^2$ times that momentum. The heat flux density is therefore $v^2P$. With $j=-neu$,

$$\Pi_g=-\frac{mv^2\langle\tau\rangle}{e\,\tau_{ep}},\qquad
S_g=-\frac{\beta\,v\,l_{ph}}{\mu T},\qquad l_{ph}=v\langle\tau\rangle. \tag{1}$$

Since $\beta/\mu=m/(e\tau_{ep})\equiv1/\mu_{ep}$, impurity scattering cancels:

$$S_g=-\frac{v\,l_{ph}}{\mu_{ep}T}. \tag{2}$$

Here $\mu_{ep}$ is the mobility set by phonon scattering alone.

## Problem 2. Exchange between electrons and one phonon mode

Find the rate at which the drifting electrons change the occupation $N_{\mathbf q}$.

**Solution.** In a volume $V$ the golden rule gives, for $f\ll1$,

$$\dot N_{\mathbf q}=\frac{2\pi}{\hbar}\,\frac{\Xi^2\hbar q}{2\rho vV}\;2\sum_{\mathbf k}\left[f_{\mathbf k+\mathbf q}(N_{\mathbf q}+1)-f_{\mathbf k}N_{\mathbf q}\right]\delta(E_{\mathbf k+\mathbf q}-E_{\mathbf k}-\hbar vq).$$

For the displaced Maxwell distribution, energy conservation gives $f_{\mathbf k+\mathbf q}=f_{\mathbf k}e^{-z}$ with $z=(\hbar vq-\hbar\mathbf q\cdot\mathbf u)/kT$. The bracket becomes

$$-f_{\mathbf k}(1-e^{-z})\,(N_{\mathbf q}-N^u_{\mathbf q}),\qquad N^u_{\mathbf q}=\frac1{e^z-1}.$$

The electrons thus pull each mode towards a Planck distribution that drifts with them: $\dot N_{\mathbf q}=-\gamma_q(N_{\mathbf q}-N^u_{\mathbf q})$. To first order in $u$, the rate $\gamma_q$ is taken at $u=0$.

The delta function fixes the component of $\mathbf k$ along $\mathbf q$ at $k_\parallel=mv/\hbar-q/2$ and contributes a factor $m/(\hbar^2q)$. The normalised distribution of $k_\parallel$ is $\hbar(2\pi mkT)^{-1/2}\exp(-\hbar^2k_\parallel^2/2mkT)$. With

$$x=\frac{\hbar vq}{kT},\qquad y=\frac{\hbar^2q^2}{8mkT},\qquad \varepsilon=\frac{mv^2}{2kT},$$

the result is

$$\gamma_q=\sqrt{\frac{\pi m}{2}}\;\frac{\Xi^2n}{\rho\hbar v\sqrt{kT}}\;2\sinh\frac x2\;e^{-y-\varepsilon}. \tag{3}$$

Because $x^2=16\,\varepsilon y$, the single condition $\varepsilon\ll1$ makes both $x$ and $\varepsilon$ small for modes with $y$ of order one. Then

$$\gamma_q=\sqrt{\frac{\pi m}{2}}\;\frac{\Xi^2n\,q}{\rho\,(kT)^{3/2}}\;e^{-y}. \tag{4}$$

## Problem 3. Which phonons take the momentum, and how fast

For $\varepsilon\ll1$, find the weight that defines $\langle\tau\rangle$, and find $\mu_{ep}$.

**Solution.** For small $x$ the drifting distribution exceeds the one at rest by

$$N^u_{\mathbf q}-N^0_q=\frac{kT}{\hbar vq}\,\frac{u\cos\theta}{v}.$$

With the phonons close to equilibrium at rest, they receive the momentum

$$\frac{nmu}{\tau_{ep}}=\int\frac{d^3q}{(2\pi)^3}\,\hbar q\cos\theta\;\gamma_q\,(N^u_{\mathbf q}-N^0_q)
=\frac{kT\,u}{6\pi^2v^2}\int_0^\infty q^2\gamma_q\,dq. \tag{5}$$

By (4) the integrand is proportional to $q^3e^{-y}$. Since $q^3dq\propto y\,dy$, the normalised weight is $y\,e^{-y}dy$, and

$$\langle\tau\rangle=\int_0^\infty \tau_q\,y\,e^{-y}\,dy. \tag{6}$$

The integral $\int_0^\infty q^3e^{-y}dq=32(mkT)^2/\hbar^4$ turns (5) into

$$\frac1{\tau_{ep}}=\frac{8\sqrt2}{3\pi^{3/2}}\,\frac{\Xi^2(mkT)^{3/2}}{\hbar^4\rho v^2},\qquad
\mu_{ep}=\frac{3\pi^{3/2}}{8\sqrt2}\,\frac{e\hbar^4\rho v^2}{\Xi^2m^{5/2}(kT)^{3/2}}. \tag{7}$$

The density has cancelled, and $\mu_{ep}\propto T^{-3/2}$.

## Problem 4. The two power laws

Find $S_g(T)$ (a) for Herring scattering, $1/\tau_q=Aq^2T^3$ with constant $A$, and (b) for boundary scattering with a constant free path $L$, $\tau_q=L/v$.

**Solution.** Define the wavevector $Q$ by $y=1$:

$$Q=\frac{\sqrt{8mkT}}{\hbar}. \tag{8}$$

It equals $2k_T$, where $\hbar^2k_T^2/2m=kT$, so it is the wavevector that reverses an electron of energy $kT$.

(a) Here $\tau_q=1/(AQ^2T^3y)$. The weight (6) gives $\int_0^\infty e^{-y}dy=1$, so

$$\langle\tau\rangle=\frac1{AQ^2T^3}=\frac{\hbar^2}{8AmkT^4}.$$

The mean relaxation time is that of the mode $q=Q$. Equations (2) and (7) yield

$$S_g=-\frac{\sqrt2}{3\pi^{3/2}}\,\frac{\Xi^2m^{3/2}k^{1/2}}{e\hbar^2\rho A}\;T^{-7/2}. \tag{9}$$

The exponent is the sum of $-4$ from $\langle\tau\rangle$, $+3/2$ from $1/\mu_{ep}$ and $-1$ from $1/T$.

(b) Now $l_{ph}=L$, and

$$S_g=-\frac{vL}{\mu_{ep}T}=-\frac{8\sqrt2}{3\pi^{3/2}}\,\frac{\Xi^2m^{5/2}k^{3/2}L}{e\hbar^4\rho v}\;T^{1/2}. \tag{10}$$

Neither law contains $n$.

## Problem 5. Both mechanisms together

Let the rates add: $1/\tau_q=Aq^2T^3+v/L$. Find $S_g$, its local temperature exponent and its maximum.

**Solution.** The ratio of the boundary rate to the Herring rate at $q=Q$ is

$$r=\frac{v/L}{AQ^2T^3}=\frac{\hbar^2v}{8ALmk\,T^4}. \tag{11}$$

Then $\tau_q=(L/v)\,r/(y+r)$. Writing $y/(y+r)=1-r/(y+r)$ in (6) gives

$$l_{ph}=L\,g(r),\qquad g(r)=r\,(1-w),\qquad w=r\,e^rE_1(r),\qquad E_1(r)=\int_r^\infty\frac{e^{-t}}t\,dt, \tag{12}$$

$$S_g=-\frac{vL}{\mu_{ep}T}\,g(r). \tag{13}$$

For $r\to\infty$, $g\to1$ and (10) returns. For $r\to0$, $g\to r$ and (9) returns.

From $r\,dw/dr=(1+r)w-r$ and $r\propto T^{-4}$, the local exponent is

$$p=\frac{d\ln|S_g|}{d\ln T}=\frac12-4\,\frac{1+r-(2+r)w}{1-w}. \tag{14}$$

Setting $p=0$ gives

$$w=\frac{8r+7}{8r+15}, \tag{15}$$

with the root $r^*=$ 12.3.

This stationary point is the maximum. With $y=e^t$ and $r=e^s$,

$$g=\int_{-\infty}^{\infty}e^{2t-e^t}\,\frac{1}{1+e^{t-s}}\,dt .$$

This is a convolution of two log-concave functions, so by Prékopa's theorem $\ln g$ is concave in $s$. Hence $\ln|S_g|$ is concave in $\ln T$, and $p$ falls from $1/2$ to $-7/2$ as $T$ rises.

The temperature of the maximum is

$$T^*=\left(\frac{\hbar^2v}{8ALmk\,r^*}\right)^{1/4}. \tag{16}$$

It varies as $L^{-1/4}$, and by (13) the height of the maximum varies as $L^{7/8}$.

## Problem 6. A ZnO single crystal below 100 K

Apply the model to lightly doped n-type ZnO between 20 K and 100 K. Find the temperature of the maximum and the thermopower, and test the independence of $n$.

**Data.** Compiled values are the wurtzite lattice constants $a=$ 3.25 Å and $c=$ 5.207 Å (listed by arXiv:1206.3780), the electron mass $m=$ 0.24 $m_e$ (listed by Karazhanov 2005) and $C_{33}=$ 209.5 GPa (listed by Oses 2018). They are used as constants over the temperature range. The atomic masses are 65.38 amu for Zn and 15.999 amu for O.

The remaining parameters are assumed:

- deformation potential $\Xi=$ 4 eV;
- Herring constant $A=$ 5 × 10⁻¹⁶ m² s⁻¹ K⁻³;
- boundary free path $L=$ 1 mm;
- electron density $n=$ 10¹⁴ cm⁻³, held constant.

The thermopowers below are therefore those of the model crystal.

**Solution.** The wurtzite cell has volume $\frac{\sqrt3}{2}a^2c$ and holds two formula units, so $\rho=$ 5.67 g/cm³. The isotropic branch is given the longitudinal speed along the $c$ axis without piezoelectric stiffening, $v=\sqrt{C_{33}/\rho}=$ 6.08 km/s.

Equations (7), (8) and (11)–(14) give:

| $T$ (K) | $Q$ (nm⁻¹) | $\mu_{ep}$ (cm² V⁻¹ s⁻¹) | $r$ | $l_{ph}$ (mm) | $\lvert S_g\rvert$ (mV/K) | $p$ |
|---|---|---|---|---|---|---|
| 20 | 0.208 | 1.46 × 10⁶ | 35.0 | 0.947 | 1.98 | 0.294 |
| 50 | 0.329 | 3.68 × 10⁵ | 0.896 | 0.381 | 1.26 | −1.67 |
| 100 | 0.466 | 1.30 × 10⁵ | 0.0560 | 0.0481 | 0.225 | −3.07 |

The sign of $S_g$ is negative. By (16) the maximum of $|S_g|$ lies at $T^*=$ 26.0 K, where $|S_g|=$ 2.06 mV/K. Boundary scattering governs the rising side below $T^*$, and Herring scattering steepens the fall above it. The exponents in the table lie between the limits $1/2$ and $-7/2$.

**Independence of $n$.** Two conditions enter. The first is nondegeneracy. With $N_c=2(mkT/2\pi\hbar^2)^{3/2}$, the ratio $n/N_c$ is 0.0020 at 20 K, and it falls as $T$ rises.

The second is that phonons return little momentum to the electrons, which requires $\gamma_q\tau_q\ll1$. Equation (4) can be written as

$$\gamma_q=\frac{2\sqrt\pi\,m\Xi^2n}{\rho\hbar kT}\,\sqrt y\,e^{-y}.$$

Its largest value occurs at $y=1/2$:

$$\gamma_{\max}=\sqrt{2\pi}\,e^{-1/2}\,\frac{m\Xi^2n}{\rho\hbar kT}. \tag{17}$$

Here $e^{-1/2}$ is the exponential function. Since $1/\tau_q\geq v/L$, the product $\gamma_q\tau_q$ is at most $\gamma_{\max}L/v$. This bound is 0.014 at 20 K and falls as $1/T$. It would reach one at 20 K for a density of 7.4 × 10¹⁵ cm⁻³. Well below that density $S_g$ does not depend on $n$.

**Check of the approximations.** The condition $\varepsilon\ll1$ and the neglect of returned momentum can be dropped together. A mode in the steady state satisfies $N_{\mathbf q}-N^0_q=(N^u_{\mathbf q}-N^0_q)\,\gamma_q/(\gamma_q+1/\tau_q)$. To first order in $u$,

$$N^u_{\mathbf q}-N^0_q=\frac{\hbar qu\cos\theta}{kT}\,\frac1{4\sinh^2(x/2)}.$$

Summing the energy flux over all modes and dividing by $|j|T$ gives

$$|S_g|=\frac{\hbar^2v^2}{6\pi^2enkT^2}\int_0^\infty\frac{q^4}{4\sinh^2(x/2)}\,\frac{\gamma_q}{\gamma_q+Aq^2T^3+v/L}\,dq, \tag{18}$$

with $\gamma_q$ from (3). At 20 K this integral gives 1.90 mV/K, which is 4.0 % below the value in the table. At 100 K it gives 0.224 mV/K, which is 0.53 % below.